# Permittivity and activation energy from leakage in a Pt–(Ba,Sr)TiO₃–Pt capacitor

## What I want to show

I want to read two things off the leakage current density $J$ of a thin oxide film between two Pt electrodes: a permittivity from its field dependence, and an activation energy from its temperature dependence. Two mechanisms compete. In Poole–Frenkel conduction, electrons are thermally freed from Coulomb traps in the film. In Schottky emission, they are thermally emitted from the cathode over the image-force barrier.

Conventions: $q>0$ is the elementary charge, $F>0$ the magnitude of a uniform field in the film, and $\varepsilon$ the absolute permittivity with which the film responds to the escaping electron. The $x$ axis points along the electric force on an electron. All barriers are energies. Logarithms are taken of numerical values in fixed units, which leaves their derivatives unaffected.

I define a slope and an activation energy for each mechanism, each in its own plot:

$$S_{PF}=\left.\frac{\partial\ln(J/F)}{\partial\sqrt F}\right|_T,\qquad E_{PF}=-\left.\frac{\partial\ln(J/F)}{\partial(1/kT)}\right|_F,$$

$$S_{S}=\left.\frac{\partial\ln(J/T^2)}{\partial\sqrt F}\right|_T,\qquad E_{S}=-\left.\frac{\partial\ln(J/T^2)}{\partial(1/kT)}\right|_F .$$

The result to be derived is

$$\varepsilon=\frac{q^3}{\pi\,(r\,kT\,S_{PF})^2},\qquad E_{PF}=\frac{\phi_t-\beta_{PF}\sqrt F}{r},\qquad \beta_{PF}=\sqrt{\frac{q^3}{\pi\varepsilon}},$$

$$\varepsilon=\frac{q^3}{4\pi\,(kT\,S_{S})^2},\qquad E_{S}=\phi_B-\beta_S\sqrt F,\qquad \beta_S=\sqrt{\frac{q^3}{4\pi\varepsilon}} .$$

Here $\phi_t$ is the zero-field trap depth and $\phi_B$ the zero-field barrier above the electrode's Fermi level. The number $r$ is 1 for strongly compensated traps and 2 for uncompensated ones. In $E_{PF}$ the temperature-dependent prefactors are held fixed. If they vary together as $T^p$, the raw Arrhenius slope contains an extra $p\,kT$, which I subtract.

## The common model

A trap is neutral when filled and positive when empty. An electron leaving it is pulled back by a charge $q$ at distance $x$. An electron leaving the electrode is pulled back by its image at distance $2x$, with force $q^2/(16\pi\varepsilon x^2)$. With the field included, both potential energies have the form

$$U(x)=-\frac{a}{x}-bx,\qquad b=qF,\qquad a_{PF}=\frac{q^2}{4\pi\varepsilon},\qquad a_S=\frac{q^2}{16\pi\varepsilon}.$$

The zero of $U$ is the conduction-band edge far from the trap or electrode at zero field. The trap level lies at $-\phi_t$, the electrode's Fermi level at $-\phi_B$, and I let neither move with the field.

The film holds $N_D$ traps per volume and $N_A<N_D$ compensating acceptors, each of which has taken one electron. With $n$ free electrons per volume, neutrality requires $N_D^+=n+N_A$ empty traps. The bulk current is drift, $J=q\mu nF$, with a field-independent mobility $\mu$.

## Route 1: barrier maximum and equilibrium statistics

**Barrier.** I look for the stationary point of $U$:

$$U'(x)=\frac{a}{x^2}-b=0\quad\Rightarrow\quad x_m=\sqrt{a/b}.$$

Since $U''=-2a/x^3<0$, this is a maximum, and its height is $U(x_m)=-2\sqrt{ab}$. The field therefore lowers the barrier by $2\sqrt{ab}$. Inserting the two values of $a$ gives

$$2\sqrt{a_{PF}\,qF}=\sqrt{\frac{q^3F}{\pi\varepsilon}}=\beta_{PF}\sqrt F,\qquad 2\sqrt{a_S\,qF}=\sqrt{\frac{q^3F}{4\pi\varepsilon}}=\beta_S\sqrt F .$$

The fourfold smaller $a_S$ halves the coefficient, so $\beta_{PF}=2\beta_S$. In both cases the remaining barrier is $W=\phi-\beta\sqrt F$.

**Trap occupation.** I treat the trap as a level at depth $W$ in local equilibrium with the band. Let the Fermi level lie $\zeta$ below the band edge. For a nondegenerate band with effective density of states $N_c$, and a trap whose filled state has degeneracy $g$ relative to its empty state,

$$n=N_c\,e^{-\zeta/kT},\qquad \frac{N_D^+}{N_D-N_D^+}=\frac1g\,e^{(\zeta-W)/kT}.$$

*Strong compensation,* $n\ll N_A$ and $n\ll N_D-N_A$. Neutrality fixes $N_D^+=N_A$, so the occupation ratio is a constant and ties $\zeta$ to $W$. Eliminating $\zeta$,

$$n=\frac{N_c(N_D-N_A)}{gN_A}\,e^{-W/kT}.$$

*No compensation,* $N_A=0$ and $n\ll N_D$. Now $N_D^+=n$, so the ratio is $n/N_D$. With $e^{\zeta/kT}=N_c/n$ this becomes

$$n^2=\frac{N_cN_D}{g}\,e^{-W/kT},\qquad n=\sqrt{\frac{N_cN_D}{g}}\;e^{-W/2kT}.$$

Both cases read $n\propto e^{-W/(r\,kT)}$, with $r=1$ and $r=2$. The drift law then gives

$$\ln\frac JF=\text{const}-\frac{\phi_t-\beta_{PF}\sqrt F}{r\,kT}.$$

Its derivative with respect to $\sqrt F$ is $S_{PF}=\beta_{PF}/(r\,kT)$. Squaring and solving for $\varepsilon$ gives the first permittivity formula. Its derivative with respect to $1/kT$, with prefactors held fixed, gives $E_{PF}=(\phi_t-\beta_{PF}\sqrt F)/r$.

**Electrode emission.** At the barrier top I take the electron density that belongs to equilibrium with the electrode. With one effective mass $m$ and $W\gg kT$,

$$n_m=2\left(\frac{2\pi mkT}{h^2}\right)^{3/2}e^{-W/kT}.$$

A Maxwellian gas of density $n_m$ sends a one-way particle flux $n_m\sqrt{kT/(2\pi m)}$ through a plane. Counting the flux into the film and no return flux,

$$J=q\,n_m\sqrt{\frac{kT}{2\pi m}}=\frac{4\pi qmk^2}{h^3}\,T^2\,e^{-(\phi_B-\beta_S\sqrt F)/kT}.$$

Dividing by $T^2$ leaves the exponential times a constant. Its two logarithmic derivatives are $S_S=\beta_S/kT$ and $E_S=\phi_B-\beta_S\sqrt F$. Solving the first for $\varepsilon$ gives the second permittivity formula. This completes Route 1.

## Route 2: energy threshold and rate balance

Here I neither search for a maximum nor use a Fermi level for the traps. I follow an electron of given energy, count fluxes, and differentiate a rate balance without solving it.

**Threshold.** An electron with energy $-w$ in its motion along $x$ has the kinetic energy

$$-w-U(x)=\frac ax+bx-w=\frac{(\sqrt b\,x-\sqrt a)^2}{x}+2\sqrt{ab}-w .$$

The squared term is never negative, and it vanishes at one point. If $w<2\sqrt{ab}$, the kinetic energy is positive at every $x>0$ and the electron gets away. If $w>2\sqrt{ab}$, there is an interval where it would be negative, and a classical electron turns back.

An electron raised by $\mathcal E$ above its starting level $-\phi$ has $w=\phi-\mathcal E$. It escapes when

$$\mathcal E>W,\qquad W=\phi-2\sqrt{ab}.$$

For the trap, $4ab=q^3F/(\pi\varepsilon)$. For the electrode, $4ab=q^3F/(4\pi\varepsilon)$. Hence $W=\phi-\beta\sqrt F$ with the two coefficients stated at the start.

**Release from a trap.** I let the trapped electron try to escape $\nu$ times per unit time. Its energy along the escape path is thermally distributed with a uniform density of states. The chance of exceeding the threshold is

$$\frac1{kT}\int_W^\infty e^{-\mathcal E/kT}\,d\mathcal E=e^{-W/kT},$$

so a filled trap releases its electron at the rate $\nu e^{-W/kT}$. An empty trap captures at the rate $cn$. There are $N_D-N_A-n$ filled and $n+N_A$ empty traps. In the steady state,

$$\nu\,e^{-W/kT}\,(N_D-N_A-n)=c\,n\,(n+N_A).$$

I take the logarithm of both sides and differentiate with $\nu$ and $c$ fixed:

$$-d\!\left(\frac W{kT}\right)=r\,d\ln n,\qquad r=1+\frac{n}{n+N_A}+\frac{n}{N_D-N_A-n}.$$

For $n\ll N_A$ and $n\ll N_D-N_A$ this gives $r\to1$. For $N_A=0$ and $n\ll N_D$ it gives $r\to2$.

Because $J/F=q\mu n$, the differential contains both measured quantities. At fixed $T$, $dW=-\beta_{PF}\,d\sqrt F$, so

$$S_{PF}=\frac{\beta_{PF}}{r\,kT}\quad\Rightarrow\quad\varepsilon=\frac{q^3}{\pi(r\,kT\,S_{PF})^2}.$$

At fixed $F$, $d(W/kT)=W\,d(1/kT)$, so $E_{PF}=W/r=(\phi_t-\beta_{PF}\sqrt F)/r$. This route also covers partial compensation, with $r$ taken at the operating point.

**Release from the electrode.** I count the electrons that arrive with momentum $p_x>0$. A momentum cell holds $2\,d^3p/h^3$ electrons per volume, weighted by $e^{-\mathcal E_{tot}/kT}$ for energies far above the Fermi level. Since $v_x\,dp_x=d\mathcal E$ for the motion along $x$, and the threshold restricts $\mathcal E$ alone,

$$J=\frac{2q}{h^3}\left(\int_{-\infty}^{\infty}e^{-p^2/2mkT}dp\right)^{2}\int_W^\infty e^{-\mathcal E/kT}d\mathcal E=\frac{2q}{h^3}\,(2\pi mkT)\,kT\,e^{-W/kT}.$$

One factor $kT$ comes from the transverse motion and one from the energies above threshold, which is why $J$ is divided by $T^2$. From $d\ln(J/T^2)=-d(W/kT)$ I read off

$$S_S=\frac{\beta_S}{kT}\quad\Rightarrow\quad\varepsilon=\frac{q^3}{4\pi(kT\,S_S)^2},\qquad E_S=\phi_B-\beta_S\sqrt F .$$

This completes Route 2.

## What each route assumes

**Both routes** use the common model:

- one field-independent $\varepsilon$ and a uniform field $F$;
- escape along the field line, with the other electrode and the neighbouring traps far beyond the barrier maximum;
- fixed starting levels, a positive remaining barrier $W\gg kT$, and no tunnelling;
- for Poole–Frenkel, local neutrality, a field-independent mobility, and contacts that supply whatever current the bulk can carry;
- for Schottky, a film that carries away whatever the cathode emits.

**Route 1** further assumes that

- the traps and the band share a local Fermi level although current flows;
- lowering the barrier acts on the occupation like a shallower level;
- the traps are in one of the two limits, $r=1$ or $r=2$;
- the density at the barrier top is the equilibrium one.

**Route 2** further assumes that

- $\nu$ and $c$ do not depend on the field;
- the trapped electron's energy has a uniform density of states;
- an electron keeps its energy along $x$ while it crosses the barrier;
- each crossing above the threshold succeeds.

Route 2 needs no trap Fermi level, and Route 1 needs no attempt frequency or capture coefficient.

## What the slopes can and cannot tell apart

For $r=2$, $\beta_{PF}/2=\beta_S$ gives $S_{PF}=\beta_S/kT$ and $E_{PF}=\phi_t/2-\beta_S\sqrt F$. An uncompensated Poole–Frenkel film and a Schottky contact with the same $\varepsilon$ thus have equal slopes, each in its own plot. If also $\phi_t=2\phi_B$, their activation energies agree at every field.

One set of raw data still has two different slopes, because

$$S_S-S_{PF}=\frac{\partial\ln F}{\partial\sqrt F}=\frac2{\sqrt F}.$$

There is also a check that needs no value of $\varepsilon$. At constant $r$, both mechanisms obey

$$-\frac{\partial E}{\partial\sqrt F}=kT\,S$$

with their own $E$ and $S$. The left side does not depend on whether I divide $J$ by $F$, since $F$ is fixed in an Arrhenius plot. The right side does.

**A worked set of readings.** I made up the readings below from the Schottky law, so they test the analysis and not a real film. The model film has an assumed relative permittivity of 5, an assumed electron affinity of 4.7 eV and an assumed effective mass equal to the free-electron mass. For Pt(111) I take the compiled work function of 5.91 eV (Tran 2019). I set $\phi_B$ equal to the work function minus the affinity, which gives 1.21 eV for the model contact.

| $F$ (V/m) | $J$ at 400 K (A/m²) | $J$ at 420 K (A/m²) |
|---|---|---|
| 5 × 10⁷ | 3.552 × 10⁻³ | 1.765 × 10⁻² |
| 10⁸ | 1.502 × 10⁻² | 6.971 × 10⁻² |

At the lower field the barrier maximum lies 1.20 nm from the electrode in the Schottky model and 2.40 nm from the trap in the Poole–Frenkel model. These are the distances that the assumption about the far electrode and neighbouring traps refers to.

At 400 K the two-point slopes are $S_S=$ 4.92 × 10⁻⁴ and $S_{PF}=$ 2.56 × 10⁻⁴, both in (m/V)$^{1/2}$. They imply:

| Reading of the data | Relative permittivity |
|---|---|
| Schottky | 5.00 |
| Poole–Frenkel, $r=2$ | 18.5 |
| Poole–Frenkel, $r=1$ | 74.2 |

The Schottky reading returns the assumed permittivity, and the other two do not.

From the two temperatures I get $E_S=$ 1.090 eV at the lower field and 1.040 eV at the higher one, a drop of 0.0494 eV. The Schottky slope requires a drop of 0.0497 eV, the Poole–Frenkel slope one of 0.0258 eV. The check therefore favours Schottky without using $\varepsilon$. Adding $kT\,S_S\sqrt F$ to $E_S$ at the lower field gives back a zero-field barrier of 1.21 eV.

The drop rests on a small difference. It comes from the logarithm of a cross-ratio of four currents, here 0.0683. If each $\ln J$ may be off by $\eta$, this logarithm may be off by $4\eta$.

Straightness is a second check. If $\ln J$ is straight in $\sqrt F$, then $\ln(J/F)$ is curved. Halfway between the two values of $\sqrt F$ it lies below its chord by

$$\ln\frac{(\sqrt{F_1}+\sqrt{F_2})^2}{4\sqrt{F_1F_2}},$$

which is 0.0299 here. A third reading must resolve that much in $\ln J$ to decide.

**Electrodes and polarity.** With two identical Pt contacts, reversing the polarity changes neither mechanism's current in this model. The reversal becomes a test when the barriers differ. I replace one Pt electrode by a model metal whose work function is lower by an assumed 0.2 eV, and compare the polarities at equal internal $F$, not at equal applied voltage. By the same barrier rule, Schottky emission at 400 K is then larger by a factor of 331 when electrons leave the new electrode. The Poole–Frenkel current contains no electrode barrier and stays the same.

So I use the permittivity first, then the relation between $E$ and $S$, and then a changed electrode. A matching slope in one plot does not by itself identify the mechanism.